# Linear polarisation of dot emission from light-hole admixture

**Question**

I have a self-assembled quantum dot whose lowest hole state is mostly heavy hole. In-plane shear strain mixes in some light hole with a small amplitude \(\beta\). I am told that the light emitted along the surface normal then has a degree of linear polarisation near \(2\beta/\sqrt3\).

I don't see how. The light-hole probability is \(\beta^2\), so I would expect an effect of order \(\beta^2\), and I can't find the origin of the \(\sqrt3\). I have measured 10 percent on a trion line of an InGaAs/GaAs dot. What is \(\beta\), and may I turn it into a shear strain?

**Answer**

The polarisation is an interference effect. The heavy-hole and light-hole parts can emit with the same electron spin, so their amplitudes add before squaring. The cross term is linear in \(\beta\), and the \(\sqrt3\) comes from the orbital content of the light-hole state.

**The states**

Let \(z\) be the surface normal and \(x,y\) the in-plane cubic axes. I describe the hole by the valence-electron state that it leaves empty:

\[
|\psi\rangle=\frac{|3/2,+3/2\rangle+\beta e^{i\chi}|3/2,-1/2\rangle}{\sqrt{1+\beta^2}},\qquad \beta\ge 0 .
\]

Thus \(\beta\) is the ratio of light-hole to heavy-hole amplitude, and \(\chi\) is their relative phase. There is a second state of the same energy, the time-reversed (Kramers) partner, treated below.

The valence states are built from p-like orbitals \(X,Y,Z\) and spin. Define \(|\pm1\rangle=\mp(X\pm iY)/\sqrt2\) and \(|0\rangle=Z\). The stretched state is \(|3/2,3/2\rangle=|{+1}\rangle\uparrow\). Apply \(J_-=L_-+s_-\), with \(L_-|{+1}\rangle=\sqrt2|0\rangle\) and \(L_-|0\rangle=\sqrt2|{-1}\rangle\). Since \(J_-|3/2,3/2\rangle=\sqrt3\,|3/2,1/2\rangle\),

\[
|3/2,1/2\rangle=\sqrt{\tfrac23}\,|0\rangle\uparrow+\tfrac1{\sqrt3}|{+1}\rangle\downarrow .
\]

A second lowering gives \(J_-|3/2,1/2\rangle=2|3/2,-1/2\rangle\). On the right-hand side, the two terms in \(|0\rangle\downarrow\) are equal:

\[
2|3/2,-1/2\rangle=\tfrac{2}{\sqrt3}|{-1}\rangle\uparrow+\Big(\sqrt{\tfrac23}+\sqrt{\tfrac23}\Big)|0\rangle\downarrow ,
\]

\[
|3/2,-1/2\rangle=\tfrac1{\sqrt3}|{-1}\rangle\uparrow+\sqrt{\tfrac23}\,|0\rangle\downarrow .
\]

The factor \(1/\sqrt3\) in the first term is the one you were looking for.

**The emitted intensity**

Assume an s-like conduction electron, with both spins available and with equal envelope overlap with the heavy and light holes. For a polariser along \(\mathbf n=(\cos\varphi,\sin\varphi,0)\), the dipole amplitude for each electron spin is proportional to the projection of the valence orbital on \(\mathbf n\), up to complex conjugation, which does not change the intensity. The \(Z\) orbital has no such projection, so the spin-down part is dark along \(z\).

The projections of the other orbitals are

\[
|{+1}\rangle\to-\frac{\cos\varphi+i\sin\varphi}{\sqrt2}=-\frac{e^{i\varphi}}{\sqrt2},\qquad
|{-1}\rangle\to\frac{\cos\varphi-i\sin\varphi}{\sqrt2}=\frac{e^{-i\varphi}}{\sqrt2}.
\]

With \(b=\beta/\sqrt3\), the spin-up amplitude and the intensity are

\[
A(\varphi)=\frac{-e^{i\varphi}+b\,e^{i\chi}e^{-i\varphi}}{\sqrt{2(1+\beta^2)}},
\]

\[
I(\varphi)\propto|A|^2=\frac{1+b^2-2b\cos(2\varphi-\chi)}{2(1+\beta^2)} .
\]

The maximum occurs when the cosine is \(-1\), that is, at \(\varphi=\chi/2+90^\circ\). The minimum is perpendicular to it. Hence \(I_{\max}\propto(1+b)^2\) and \(I_{\min}\propto(1-b)^2\) for \(b\le1\), and

\[
P=\frac{I_{\max}-I_{\min}}{I_{\max}+I_{\min}}
=\frac{4b}{2(1+b^2)}
=\frac{2\beta/\sqrt3}{1+\beta^2/3}
=\frac{2\beta}{\sqrt3}+O(\beta^3).
\]

The linear law exceeds the full expression by a fraction \(\beta^2/3\) of the latter.

Two other cases show what the formula means. At \(\beta=0\), each Kramers state emits circularly polarised light and \(P=0\). At \(\beta=\sqrt3\), the two circular amplitudes are equal and the light is fully linear. Beyond that point \(P\) falls again.

**Which spectral line may be used?**

Time reversal conjugates the orbital coefficients and flips the spin, up to signs. If \(\mathbf v\) is the in-plane dipole of \(\psi\), its partner has \(\mathbf v^*\), up to a phase. Because \(\mathbf n\) is real, \(|\mathbf n\cdot\mathbf v^*|^2=|\mathbf n\cdot\mathbf v|^2\). Both partners therefore give the same \(P\), whatever their populations, and a trion line is suitable.

A neutral exciton needs care. Electron-hole exchange can combine its two bright transitions into equal-weight superpositions with dipoles

\[
\mathbf v_\pm=\frac{\mathbf v\pm e^{i\theta}\mathbf v^*}{\sqrt2}.
\]

Take out the factor \(e^{i\theta/2}\). What remains is \(\sqrt2\) times the real part of \(\mathbf v e^{-i\theta/2}\) for the plus sign, and \(i\sqrt2\) times its imaginary part for the minus sign. Each is a real vector times a phase, so each resolved line is fully linear, whatever the value of \(\beta\). When the intensities are added with equal populations, the cross terms cancel:

\[
|\mathbf n\cdot\mathbf v_+|^2+|\mathbf n\cdot\mathbf v_-|^2=2|\mathbf n\cdot\mathbf v|^2 .
\]

The sum of the doublet thus obeys the formula for \(P\), while one resolved line does not.

**Inverting your 10 percent**

Multiplying out \(P=2b/(1+b^2)\) gives \(Pb^2-2b+P=0\), with roots \(b=[1\pm\sqrt{1-P^2}]/P\). Small admixture selects the minus sign:

\[
\beta=\sqrt3\,\frac{1-\sqrt{1-P^2}}{P}
=\sqrt3\,\frac{1-\sqrt{0.99}}{0.10}=0.0868 .
\]

The linear law gives \(\beta\approx\sqrt3P/2=0.0866\), which is quite sufficient here. The other root, \(\beta=34.55\), describes an almost pure light hole and contradicts your starting point.

The light-hole weight is \(\beta^2/(1+\beta^2)=0.75\) percent. This small probability is compatible with a 10 percent polarisation because the latter measures an amplitude. In the raw data, it corresponds to \(I_{\max}/I_{\min}=1.10/0.90=1.22\).

**From \(\beta\) to shear strain, with four valence bands**

This step needs more assumptions: the strain is uniform over the hole, and shear is the sole cause of the mixing. An elongated dot shape can also mix the holes, and so can unequal normal strains \(\varepsilon_{xx}\ne\varepsilon_{yy}\); \(P\) alone cannot separate the causes. The polarisation axis helps: pure shear puts it on a diagonal, while pure \(\varepsilon_{xx}-\varepsilon_{yy}\) puts it on a cubic axis, in which case a conversion to shear does not apply.

For valence-electron energies, the Bir-Pikus shear term is

\[
H_{\rm sh}=-\frac{d}{\sqrt3}(J_xJ_y+J_yJ_x)\,\varepsilon_{xy},\qquad
J_xJ_y+J_yJ_x=\frac{J_+^2-J_-^2}{2i}.
\]

Here \(\varepsilon_{xy}\) is the tensor strain, half the engineering shear. Since \(\langle-1/2|J_-^2|3/2\rangle=2\sqrt3\), the bracket has the matrix element \(-2\sqrt3/(2i)=i\sqrt3\). Therefore

\[
\langle-1/2|H_{\rm sh}|3/2\rangle=-i\,d\,\varepsilon_{xy}=ir,\qquad r=|d|\varepsilon_{xy},
\]

for \(d<0\) and \(\varepsilon_{xy}>0\). Put the heavy-hole level at zero and the light-hole level at \(-\Delta\), where \(\Delta\) is their splitting before shear. For the upper eigenstate \((1,i\beta)\) with energy \(E\), the two rows of the eigenvalue equation read

\[
(-ir)(i\beta)=r\beta=E,\qquad ir-i\Delta\beta=iE\beta .
\]

Inserting the first in the second gives \(r-\Delta\beta=r\beta^2\), or

\[
\frac{r}{\Delta}=\frac{\beta}{1-\beta^2}.
\]

The phase is \(\chi=90^\circ\), so the strong polarisation axis lies at \(45^\circ+90^\circ=135^\circ\). Positive \(\varepsilon_{xy}\) stretches the \(45^\circ\) diagonal and compresses the \(135^\circ\) one, so the light is stronger along the compressed diagonal.

Take \(\Delta=80\) meV and \(d=-4.0\) eV as an example; the splitting of your own dot may well be larger. Then

\[
r=80\ \text{meV}\times\frac{0.0868}{1-0.0868^2}=7.0\ \text{meV},\qquad
\varepsilon_{xy}=\frac{7.0\ \text{meV}}{4000\ \text{meV}}=0.175\ \text{percent}.
\]

**Why this strain should not be trusted yet**

The split-off band was left out. Its spin-orbit splitting, roughly \(S=360\) meV, is not enormous compared with 80 meV, and its amplitude also interferes with the heavy-hole emission.

To include it, return to orbitals and spin:

\[
H=\tfrac{2S}{3}\,\mathbf L\cdot\mathbf s+\tfrac{3D}{2}\big(L_z^2-\tfrac23\big)-\sqrt3\,d\,\varepsilon_{xy}(L_xL_y+L_yL_x).
\]

The parameter \(D\) sets the axial splitting. Within \(J=3/2\), the traceless symmetric products of \(\mathbf L\) equal one third of those of \(\mathbf J\): for the heavy hole, \(L_z^2-2/3=1/3\), whereas \(J_z^2-5/4=1\). This is why the shear coefficient is three times \(d/\sqrt3\).

Shear couples \(|{+1}\rangle\uparrow\) to \(|{-1}\rangle\uparrow\). By the same operator identity, with \(\langle-1|L_-^2|{+1}\rangle=2\), the element is \(i\sqrt3\,r\). Spin-orbit coupling connects \(|{-1}\rangle\uparrow\) to \(|0\rangle\downarrow\) with element \(\sqrt2S/3\). Without shear, the diagonal energies are

- heavy hole: \(S/3+D/2\);
- \(|{-1}\rangle\uparrow\): \(-S/3+D/2\);
- \(|0\rangle\downarrow\): \(-D\).

To first order in shear, the admixed amplitudes \(c_-\) and \(c_0\) of the last two states satisfy

\[
\begin{pmatrix}2S/3&-\sqrt2S/3\\-\sqrt2S/3&S/3+3D/2\end{pmatrix}
\begin{pmatrix}c_-\\c_0\end{pmatrix}
=i\sqrt3\,r\begin{pmatrix}1\\0\end{pmatrix}.
\]

The determinant is \(2S^2/9+SD-2S^2/9=SD\). Inverting the matrix,

\[
c_-=i\sqrt3\,r\left(\frac1{3D}+\frac3{2S}\right),\qquad
c_0=i\sqrt3\,r\,\frac{\sqrt2}{3D}.
\]

Only \(c_-\) emits along \(z\). It plays the role of \(b\), so

\[
P\approx2|c_-|=2\sqrt3\,r\left(\frac1{3D}+\frac3{2S}\right).
\]

For \(S\to\infty\), \(D\) becomes \(\Delta\) and the four-band result \(P\approx2r/(\sqrt3\Delta)\) returns.

For a fair comparison, hold the actual heavy-light splitting at 80 meV. The eigenvalues \(\lambda\) of the matrix are the energy gaps below the heavy hole, and obey \(\lambda^2-(S+3D/2)\lambda+SD=0\). Setting \(\lambda=\Delta\) and solving for \(D\),

\[
D=\frac{\Delta(S-\Delta)}{S-3\Delta/2}=\frac{80\times280}{240}\ \text{meV}=93.3\ \text{meV}.
\]

At fixed shear, the first-order polarisation exceeds its four-band value by the factor

\[
\frac{\Delta}{D}+\frac{9\Delta}{2S}=0.86+1.00=1.86 .
\]

The correction is nearly as large as the original effect. Full diagonalisation of the six-band model gives \(\varepsilon_{xy}=0.094\) percent for \(P=10\) percent, instead of 0.175 percent. Conversely, a shear of 0.175 percent would give \(P=18.4\) percent.

The relation between \(P\) and \(\beta\) changes too. Projecting the admixture on \(|3/2,-1/2\rangle\) gives

\[
\beta\approx\left|\frac{c_-}{\sqrt3}+\sqrt{\frac23}\,c_0\right|
=r\left(\frac1D+\frac3{2S}\right),
\]

and hence

\[
\frac P\beta\approx2\sqrt3\,\frac{1/(3D)+3/(2S)}{1/D+3/(2S)}\approx1.80,
\]

compared with \(2/\sqrt3\approx1.15\) in the four-band model. The six-band diagonalisation gives \(\beta=0.056\), smaller than 0.087 by a factor of 1.56. The split-off weight is just 0.05 percent, but again it is the amplitude that matters.

**How this compares with a real dot**

The splitting of 80 meV is an example, and it is low for an indium-rich dot. Bulk strain alone gives a flat InGaAs film on GaAs about 90 meV at 20 percent indium and about 160 meV at 50 percent, for \(S=360\) meV; the shape of a dot changes these values. In alloys of 20 to 50 percent indium \(S\) is nearer 330 meV, which lowers the second value to about 150 meV and, at \(\Delta=80\) meV, gives \(\beta=0.054\) and a shear of 0.090 percent. With \(\Delta=160\) meV and the other parameters unchanged, the six-band model turns your 10 percent into \(\beta=0.042\) and a shear of 0.13 percent, so use the splitting of your own dot if you know it. The uniform model cannot reach a splitting of \(2S/3=240\) meV or more, where the formula for \(D\) diverges and then changes sign. For the parameters used here, neglect of the split-off band is the most serious of the approximations sized here. The others, each estimated in the four-band model, are smaller:

- **Temperature.** At 10 K, thermal occupation of the light-hole level is negligible. At 300 K its Boltzmann factor is 0.043, for the splitting of 81.2 meV that includes the shear. That level emits at a photon energy about 80 meV higher, so it does not affect \(P\) on a resolved trion line. If the detector collects both lines, \(P\) drops from 10 to 9.4 percent, because the orthogonal, mainly light-hole state has the opposite sign of the interference term and also adds to the total intensity.
- **Envelope overlap.** If the light-hole overlap with the electron is 0.9 of the heavy-hole one, \(b\) becomes \(0.9\beta/\sqrt3\), and your measurement gives \(\beta=0.096\). The ratio 0.9 is an assumption; a ratio of 0.64 would change \(\beta\) by as large a factor as the split-off band does.
- **Collection angle.** A lens of numerical aperture 0.5 accepts a cone of half-angle \(8.2^\circ\) inside material of index 3.5. The \(Z\) dipole then adds about \(5\times10^{-5}\) of the in-plane power, and unequal transmission of s and p light at the surface lowers \(P\) by a relative \(3\times10^{-4}\).

Even the six-band estimate omits conduction-band mixing, strain that varies across the dot and excited heavy-hole levels, and it treats the whole axial splitting as one uniform potential. Polarising optics or an anisotropic photonic structure would also have to be calibrated out.

I would therefore report \(\beta\approx0.087\) as the four-band value, which answers the question as posed. For the physical light-hole amplitude in a dot with these parameters, about 0.06 is the better estimate, with a shear near 0.09 percent if uniform shear causes all the mixing. The numerical output lists the values behind both estimates.

## Computed values

```
Measured linear degree P: 10.0 %
beta from linear law: 0.08660
beta from full formula: 0.08682
beta from polariser scan: 0.08682
Rejected root for beta: 34.55
Relative error scale beta^2/3: 0.251 %
LH weight: 0.748 %
Imax/Imin: 1.2222
Input HH-LH splitting: 80.0 meV
Input deformation potential d: -4.0 eV
Input spin-orbit splitting S: 360.0 meV
Four-band shear energy |d exy|: 6.998 meV
Four-band shear strain exy: 0.1750 %
Strong polarisation axis, exy > 0: 135.0 deg
Six-band axial parameter D: 93.33 meV
Six-band shear strain for same P: 0.0938 %
Six-band LH/HH amplitude ratio: 0.05562
Six-band LH weight: 0.308 %
Six-band split-off weight: 0.048 %
Ratio beta four-band/six-band: 1.561
Ratio strain four-band/six-band: 1.865
Six-band P at four-band strain: 18.37 %
LH Boltzmann factor at 10 K: 1.17e-41
LH Boltzmann factor at 300 K: 0.0432
Thermal P at 10 K: 10.000 %
Thermal P at 300 K: 9.429 %
Assumed LH/HH overlap ratio: 0.90
beta with that overlap ratio: 0.09647
Lens numerical aperture: 0.50
Refractive index: 3.50
Cone half-angle inside: 8.21 deg
Z/in-plane power in cone: 5.15e-05
```
